# Counting the oxygen vacancies in a hafnia filament: a numerical check

```python
"""
Result under test: a hafnia filament (cylinder, diameter d, length L) with a
fraction delta of its oxygen sites empty contains
    N_V = delta * n_O * pi d^2 L / 4,    n_O = 2 rho N_A / M,
vacancies: roughly 500 for d = L = 5 nm and delta = 0.10.
    n_O  oxygen sites per volume      rho  mass density of HfO2
    M    molar mass of HfO2           N_A  Avogadro constant
Independent road: build monoclinic HfO2 atom by atom, cut cylinders out of it
at random positions and orientations, empty oxygen sites at random and count.
Lengths are in nm.
"""
import numpy as np
from scipy.constants import N_A
from scipy.integrate import quad
from scipy.spatial.transform import Rotation

# Given inputs
diameter, length, delta = 5.0, 5.0, 0.10
# Rough typical material values
film_density = 9.7                       # g/cm^3
loose_density = 9.0                      # g/cm^3
molar_mass = 178.49 + 2 * 15.999         # g/mol
cell_a, cell_b, cell_c, beta_deg = 0.512, 0.517, 0.529, 99.2
NM3_PER_CM3 = 1e21


def site_density(rho):
    """Oxygen sites per nm^3 from the mass density in g/cm^3."""
    return 2 * rho * N_A / molar_mass / NM3_PER_CM3


def vacancies(d=diameter, l=length, frac=delta, rho=film_density):
    return frac * site_density(rho) * np.pi * d**2 * l / 4


volume = np.pi * diameter**2 * length / 4
n_oxygen = site_density(film_density)
sites = n_oxygen * volume
n_vac = vacancies()
spacing = (delta * n_oxygen) ** (-1 / 3)

# ---- Explicit monoclinic crystal ----
beta = np.radians(beta_deg)
cell = np.array([[cell_a, 0, 0],
                 [0, cell_b, 0],
                 [cell_c * np.cos(beta), 0, cell_c * np.sin(beta)]])
cell_volume = cell_a * cell_b * cell_c * np.sin(beta)
assert abs(np.linalg.det(cell) / cell_volume - 1) < 1e-12


def symmetry_copies(p):
    """The four equivalent positions of the monoclinic space group P21/c."""
    x, y, z = p
    return [[x, y, z], [-x, -y, -z],
            [-x, y + 0.5, 0.5 - z], [x, 0.5 - y, z + 0.5]]


hf_basis = np.array(symmetry_copies((0.276, 0.040, 0.208)))
o_basis = np.array(symmetry_copies((0.074, 0.332, 0.347))
                   + symmetry_copies((0.449, 0.758, 0.480)))
steps = np.arange(-11, 12)
cells = np.array(np.meshgrid(steps, steps, steps)).reshape(3, -1).T


def build(basis, radius):
    """All atoms of one kind within a radius of the origin."""
    points = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3) @ cell
    return points[np.sum(points**2, axis=1) < radius**2]


# The cut radius covers the cylinder's corners plus the largest random shift.
cut = np.hypot(diameter / 2, length / 2) + 0.6
hf_atoms, o_atoms = build(hf_basis, cut), build(o_basis, cut)

# Structure check: each Hf in monoclinic hafnia has seven O neighbours.
for hf in hf_basis @ cell:
    distance = np.linalg.norm(o_atoms - hf, axis=1)
    assert np.sum(distance < 0.26) == 7


def inside(points):
    """Mask of points inside the cylinder centred at the origin along z."""
    return ((points[:, 0]**2 + points[:, 1]**2 < (diameter / 2)**2)
            & (np.abs(points[:, 2]) < length / 2))


rng = np.random.default_rng(12)
trials = 600
o_count, hf_count, v_count = np.zeros((3, trials))
for t in range(trials):
    shift = rng.uniform(-0.5, 0.5, 3) @ cell
    turn = Rotation.from_quat(rng.normal(size=4)).as_matrix()
    o_count[t] = np.sum(inside((o_atoms + shift) @ turn.T))
    hf_count[t] = np.sum(inside((hf_atoms + shift) @ turn.T))
    v_count[t] = np.sum(rng.random(int(o_count[t])) < delta)

# Sites counted one by one against volume times site density of the cell.
crystal_sites = 8 * volume / cell_volume
assert abs(o_count.mean() / crystal_sites - 1) < 2e-3
# Vacancy mean and spread; tolerances cover the sampling error of 600 trials.
assert abs(v_count.mean() / (delta * crystal_sites) - 1) < 0.01
sigma_crystal = np.sqrt(crystal_sites * delta * (1 - delta))
assert abs(v_count.std(ddof=1) / sigma_crystal - 1) < 0.15
# Remaining composition HfO_(2 - 2 delta).
oxygen_per_hf = (o_count.sum() - v_count.sum()) / hf_count.sum()
assert abs(oxygen_per_hf - 2 * (1 - delta)) < 0.01
# Mass-density road against crystal count: the assumed film is less dense.
assert abs(n_vac / v_count.mean() - 1) < 0.08
# The claim itself, for both roads: roughly 500.
assert abs(n_vac - 500) < 100 and abs(v_count.mean() - 500) < 100

# ---- Shape of the filament ----
tip = 3.0
cone_volume = np.pi * length * (diameter**2 + diameter * tip + tip**2) / 12
cone_quad = quad(lambda z: np.pi / 4
                 * (diameter + (tip - diameter) * z / length)**2, 0, length)[0]
assert abs(cone_volume / cone_quad - 1) < 1e-9
n_cone = delta * n_oxygen * cone_volume

n_gauss = n_vac / np.log(2)
# Width fixed by its definition: half the peak value at radius d/2.
width = (diameter / 2) / np.sqrt(2 * np.log(2))
assert abs(np.exp(-(diameter / 2)**2 / (2 * width**2)) - 0.5) < 1e-12
gauss_quad = n_oxygen * length * quad(
    lambda r: delta * np.exp(-r**2 / (2 * width**2)) * 2 * np.pi * r,
    0, 12 * width)[0]
assert abs(n_gauss / gauss_quad - 1) < 1e-8

# ---- Effects that are small for these values, at fixed outer size ----
trial_strain = 0.01
expansion, heating = 6e-6, 700.0         # 1/K (rough) and K
strain_change = (1 + trial_strain)**-3 - 1
thermal_change = (1 + expansion * heating)**-3 - 1
sigma = np.sqrt(sites * delta * (1 - delta))

# Both trial shapes change the count far more than these effects do.
shape_error = min(abs(n_cone / n_vac - 1), abs(n_gauss / n_vac - 1))
small_errors = [sigma / n_vac, abs(strain_change), abs(thermal_change),
                o_count.std(ddof=1) / o_count.mean()]
assert shape_error > 3 * max(small_errors)

print(f"Filament diameter: {diameter:.1f} nm")
print(f"Filament length: {length:.1f} nm")
print(f"Empty fraction of oxygen sites: {delta:.2f}")
print(f"Film density (rough): {film_density:.1f} g/cm^3")
print(f"Molar mass of HfO2: {molar_mass:.2f} g/mol")
print(f"Filament volume: {volume:.1f} nm^3")
print(f"Oxygen site density: {n_oxygen:.1f} per nm^3")
print(f"Oxygen sites in filament: {sites:.0f}")
print(f"VACANCIES IN FILAMENT: {n_vac:.0f}")
print(f"Vacancy density: {delta * n_oxygen:.2f} per nm^3")
print(f"Mean vacancy spacing (density^-1/3): {spacing:.2f} nm")
print(f"Random spread, independent sites: {sigma:.0f} vacancies")
print(f"Random spread, relative: {100 * sigma / n_vac:.1f} %")
print("-- explicit monoclinic crystal --")
print(f"Cell edges a, b, c (rough): {cell_a}, {cell_b}, {cell_c} nm")
print(f"Cell angle beta (rough): {beta_deg} degrees")
print(f"Cell volume: {cell_volume:.4f} nm^3")
print(f"Oxygen site density, 8 per cell: {8 / cell_volume:.1f} per nm^3")
print(f"Number of random cylinders: {trials}")
print(f"Sites from cell volume: {crystal_sites:.0f}")
print(f"Sites counted, mean: {o_count.mean():.0f}")
print(f"Sites counted, spread: {o_count.std(ddof=1):.0f}")
print(f"Vacancies counted, mean: {v_count.mean():.0f}")
print(f"Vacancies counted, spread: {v_count.std(ddof=1):.0f}")
print(f"Vacancy spread, formula: {sigma_crystal:.0f}")
print(f"Oxygen left per hafnium: {oxygen_per_hf:.2f}")
print("-- vacancies when an input or assumption changes --")
print(f"Density {loose_density:.1f} g/cm^3: {vacancies(rho=loose_density):.0f}")
print(f"Diameter 4.5 nm: {vacancies(d=4.5):.0f}")
print(f"Diameter 5.5 nm: {vacancies(d=5.5):.0f}")
print(f"Deficiency 8 %: {vacancies(frac=0.08):.0f}")
print(f"Deficiency 12 %: {vacancies(frac=0.12):.0f}")
print(f"Composition HfO1.9 (5 % of sites): {vacancies(frac=0.05):.0f}")
print(f"Cone from {diameter:.0f} to {tip:.0f} nm: {n_cone:.0f}")
print(f"Cone, relative change: {100 * (n_cone / n_vac - 1):.0f} %")
print(f"Gaussian edge, half maximum at d/2: {n_gauss:.0f}")
print(f"Gaussian edge, relative change: {100 * (n_gauss / n_vac - 1):.0f} %")
print(f"Trial linear lattice expansion: {100 * trial_strain:.0f} %")
print(f"Change of count from it: {100 * strain_change:.1f} %")
print(f"Thermal expansion coefficient (rough): {expansion:.0e} per K")
print(f"Temperature rise (rough): {heating:.0f} K")
print(f"Change of count from heating: {100 * thermal_change:.1f} %")
print("success")
```

It prints:

```
Filament diameter: 5.0 nm
Filament length: 5.0 nm
Empty fraction of oxygen sites: 0.10
Film density (rough): 9.7 g/cm^3
Molar mass of HfO2: 210.49 g/mol
Filament volume: 98.2 nm^3
Oxygen site density: 55.5 per nm^3
Oxygen sites in filament: 5449
VACANCIES IN FILAMENT: 545
Vacancy density: 5.55 per nm^3
Mean vacancy spacing (density^-1/3): 0.56 nm
Random spread, independent sites: 22 vacancies
Random spread, relative: 4.1 %
-- explicit monoclinic crystal --
Cell edges a, b, c (rough): 0.512, 0.517, 0.529 nm
Cell angle beta (rough): 99.2 degrees
Cell volume: 0.1382 nm^3
Oxygen site density, 8 per cell: 57.9 per nm^3
Number of random cylinders: 600
Sites from cell volume: 5682
Sites counted, mean: 5682
Sites counted, spread: 10
Vacancies counted, mean: 569
Vacancies counted, spread: 23
Vacancy spread, formula: 23
Oxygen left per hafnium: 1.80
-- vacancies when an input or assumption changes --
Density 9.0 g/cm^3: 506
Diameter 4.5 nm: 441
Diameter 5.5 nm: 659
Deficiency 8 %: 436
Deficiency 12 %: 654
Composition HfO1.9 (5 % of sites): 272
Cone from 5 to 3 nm: 356
Cone, relative change: -35 %
Gaussian edge, half maximum at d/2: 786
Gaussian edge, relative change: 44 %
Trial linear lattice expansion: 1 %
Change of count from it: -2.9 %
Thermal expansion coefficient (rough): 6e-06 per K
Temperature rise (rough): 700 K
Change of count from heating: -1.2 %
success
```
